# Large Energy Losses and the Exact Mean Ion Path at m=1/2: test program

```python
"""Result under test: for dsigma = C E^(-m) T^(-1-m) dT, 0 < T <= gamma E,
the mean path of an ion is exactly E/(N S) when m = 1/2, S = 2 C sqrt(gamma).
E: ion energy, T: energy loss, N: atomic density, S: stopping cross-section,
gamma = 4 M1 M2/(M1+M2)^2, u = T/E, mass_ratio = M2/M1 (target/ion).
CSDA: continuous slowing down approximation, path = integral dE/(N S).
Reduced energy eps and reduced path rho = N pi a^2 gamma x are used for
Thomas-Fermi scattering, with eta = eps sqrt(T/(gamma E)) and
dsigma = pi a^2 f(eta)/eta^2 d eta; f is constant when m = 1/2."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid

rng = np.random.default_rng(12345)


def gamma_of(mass_ratio):
    return 4 * mass_ratio / (1 + mass_ratio)**2


def depth_integral(mass_ratio, u_low=0.0):
    """Integral that fixes the mean depth for m = 1/2; u = v^2."""
    def integrand(v):
        u = v * v
        bracket = (-np.expm1(1.5 * np.log1p(-u))
                   - 0.5 * (1 - mass_ratio) * u * np.sqrt(1 - u))
        return 2 * bracket / u
    return quad(integrand, np.sqrt(u_low), np.sqrt(gamma_of(mass_ratio)))[0]


def simulate(mass_ratio, ions=40000, cut=1e-3, threshold=0.1):
    """Follow single collisions for m = 1/2. Energy unit E0, path unit E0/(N C).
    Fractional losses below cut*gamma are omitted."""
    gamma = gamma_of(mass_ratio)
    u_low = cut * gamma
    s_min, s_max = gamma**-0.5, u_low**-0.5
    stop = 2 * (np.sqrt(gamma) - np.sqrt(u_low))
    energy = np.ones(ions)
    path, depth, lowest = np.zeros(ions), np.zeros(ions), np.zeros(ions)
    direction = np.ones(ions)
    path_thr, energy_thr = np.zeros(ions), np.ones(ions)
    energy_at_x, big_loss = np.zeros(ions), np.zeros(ions)
    x_mark = 1 / stop
    while energy.mean() > 5e-5:
        step = rng.exponential(size=ions) * energy / (2 * (s_max - s_min))
        crossing = (path < x_mark) & (path + step >= x_mark)
        energy_at_x[crossing] = energy[crossing]
        path += step
        depth += direction * step
        np.minimum(lowest, depth, out=lowest)
        u = (s_min + rng.random(ions) * (s_max - s_min))**-2
        u = np.minimum(u, 1 - 1e-12)
        big_loss += np.where(u > gamma / 4, u * energy, 0.0)
        above = energy > threshold
        path_thr[above] += step[above]
        root = np.sqrt(1 - u)
        cos_phi = np.clip(root + 0.5 * (1 - mass_ratio) * u / root, -1, 1)
        sines = np.sqrt(np.maximum(0, (1 - direction**2) * (1 - cos_phi**2)))
        direction = np.clip(direction * cos_phi + sines
                            * np.cos(2 * np.pi * rng.random(ions)), -1, 1)
        energy = energy * (1 - u)
        energy_thr[above] = energy[above]

    def check(sample, expected, slack=3e-4):
        error = sample.std() / np.sqrt(ions)
        assert abs(sample.mean() - expected) < 4.5 * error + slack * abs(expected)

    # slack: energy still unspent when the simulation ends
    check(path * stop, 1.0)
    second = 2 / 3 * (gamma**1.5 - u_low**1.5)
    spread = second / (2 * stop - second)
    check((path * stop - 1)**2, spread, 2e-3)
    check(depth, 1 / depth_integral(mass_ratio, u_low), 1e-3)
    check(energy_thr + stop * path_thr, 1.0)
    check(energy_at_x + stop * np.minimum(path, x_mark), 1.0)
    check(big_loss, 0.5 / (1 - np.sqrt(cut)))
    assert path_thr.mean() * stop > 1 - threshold
    assert energy_at_x.mean() > 0.01
    return dict(mean=path.mean() * stop,
                err=path.std() * stop / np.sqrt(ions),
                rel_sd=path.std() / path.mean(), cut_sd=np.sqrt(spread),
                final=energy_thr.mean(), thr_path=path_thr.mean() * stop,
                left=energy_at_x.mean(), big=big_loss.mean(),
                back=np.mean(lowest < 0))


def exact_over_csda(m, gamma):
    """Mean path divided by CSDA path from the scaling solution; u = gamma v^4."""
    def integrand(v):
        u = gamma * v**4
        return u**(-1 - m) * -np.expm1(2*m*np.log1p(-u)) * 4 * gamma * v**3
    phi = quad(integrand, 0, 1, epsabs=1e-10, limit=200)[0]
    return 2 * m * gamma**(1 - m) / (1 - m) / phi


def solve_path(f_int, f_tail, gamma, eps_end, k_el=0.0, cells=1500):
    """Solve the integral equation for the reduced mean path at eps_end.
    f_int(x) = int_0^x f, f_tail(x) = int_x^inf f/eta^2.
    The slope of the path is piecewise constant on a logarithmic grid."""
    grid = np.geomspace(1e-6, eps_end, cells)
    edges = np.concatenate(([0.0], grid))
    slope = np.zeros(cells)
    for i, eps in enumerate(grid):
        loss = eps - edges[:i + 1]
        eta = np.minimum(np.sqrt(eps * loss / gamma), eps)
        cumulative = (eta**2 * (f_tail(eta) - f_tail(eps)) + f_int(eta)) / eps
        weight = cumulative - np.append(cumulative[1:], 0.0)
        slope[i] = ((1 - weight[:i] @ slope[:i])
                    / (weight[i] + k_el * np.sqrt(eps)))
    return slope @ np.diff(edges)


# Power laws: integral-equation solver against the scaling solution
for m in (1/3, 2/3):
    for gamma in (1.0, gamma_of(10)):
        solved = solve_path(lambda x: x**(2 - 2*m) / (2 - 2*m),
                            lambda x: x**(-2*m) / (2*m), gamma, 0.2)
        csda = (2 - 2*m) / (2*m) * 0.2**(2*m)
        assert abs(solved / csda / exact_over_csda(m, gamma) - 1) < 3e-3
        assert (solved < csda) == (m < 0.5)
assert abs(exact_over_csda(0.5, 0.33) - 1) < 1e-7
assert abs(depth_integral(1.0) - (1.5 * np.pi - 2)) < 1e-7

results = {ratio: simulate(ratio) for ratio in (0.1, 1.0, 10.0)}

# Worked example: Nd ions in Nd metal; lengths in nm, energies in eV
Z, mass_u, density, energy0 = 60, 144.24, 7.0, 200e3
lam = 0.327
bohr = const.value('Bohr radius') * 1e9
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
n_atoms = density * 1e3 / (mass_u * const.atomic_mass) * 1e-27
screen_sum = 2 * Z**(2/3)
a_tf = (9 * np.pi**2 / 128)**(1/3) * bohr / np.sqrt(screen_sum)
gamma = 1.0
eps_per_ev = a_tf * 0.5 / (Z * Z * e2)
eps0 = eps_per_ev * energy0
stopping = 4 * np.pi * lam * a_tf * Z * Z * e2 * 0.5


def stopping_by_quadrature(energy):
    """Integral of T dsigma with dsigma = pi a^2 lam/(2 t^1.5) dt; T = gamma E v^2."""
    eps = eps_per_ev * energy

    def integrand(v):
        t = (eps * v)**2
        return (gamma * energy * v**2 * np.pi * a_tf**2 * lam
                / (2 * t**1.5) * 2 * eps**2 * v)
    return quad(integrand, 0, 1)[0]


for energy in (energy0, energy0 / 50):
    assert abs(stopping_by_quadrature(energy) / stopping - 1) < 1e-8
path_half = energy0 / (n_atoms * stopping)
depth_half = path_half * 2 / depth_integral(1.0)
sd_half = path_half * np.sqrt(gamma / (6 - gamma))

# Electronic stopping (Lindhard-Scharff), proportional to ion speed
speed = np.sqrt(2 * energy0 * const.e / (mass_u * const.atomic_mass))
speed_ratio = speed / (const.alpha * const.c)
stop_el = (8 * np.pi * e2 * bohr * Z**(1/6) * Z * Z
           / screen_sum**1.5 * speed_ratio)
k_el = stop_el * eps_per_ev / (np.pi * a_tf**2 * gamma) / np.sqrt(eps0)
nm_per_rho = 1 / (n_atoms * np.pi * a_tf**2 * gamma)
assert abs(eps0 / lam * nm_per_rho / path_half - 1) < 1e-10


# Analytic fit to the Thomas-Fermi scattering function, and its two integrals
def f_tf(eta):
    c = 1.309
    return c * eta**(1/3) * (1 + (2 * c * eta**(4/3))**(2/3))**-1.5


eta_tab = np.geomspace(1e-9, 1e2, 5000)
log_tab = np.log(eta_tab)
int_tab = (0.75 * f_tf(eta_tab[0]) * eta_tab[0]
           + cumulative_trapezoid(f_tf(eta_tab) * eta_tab, log_tab, initial=0))
up = cumulative_trapezoid(f_tf(eta_tab) / eta_tab, log_tab, initial=0)
tail_tab = up[-1] - up + 1 / (4 * eta_tab[-1]**2)


def tf_int(x):
    return np.exp(np.interp(np.log(x), log_tab, np.log(int_tab)))


def tf_tail(x):
    return np.exp(np.interp(np.log(x), log_tab, np.log(tail_tab)))


assert abs(tf_int(eps0) / quad(f_tf, 0, eps0)[0] - 1) < 1e-4


def csda_path(f_int, k):
    def integrand(v):
        eps = eps0 * v**3
        return 3 * eps0 * v**2 / (f_int(eps) / eps + k * np.sqrt(eps))
    return quad(integrand, 1e-4, 1, limit=300, epsrel=1e-6)[0] * nm_per_rho


def half_int(x):
    return lam * x


def half_tail(x):
    return lam / x


cases = {}
for name, fi, ft, k in (
        ('m=1/2 + electronic', half_int, half_tail, k_el),
        ('TF nuclear only', tf_int, tf_tail, 0.0),
        ('TF + electronic', tf_int, tf_tail, k_el)):
    cases[name] = (solve_path(fi, ft, gamma, eps0, k) * nm_per_rho,
                   csda_path(fi, k))
full, full_csda = cases['m=1/2 + electronic']
assert full < full_csda * 0.995
assert cases['TF nuclear only'][0] < cases['TF nuclear only'][1]

print('SIMULATION, m=1/2; path in units of the CSDA path with same cutoff')
for ratio, r in results.items():
    g = gamma_of(ratio)
    print(f'M2/M1={ratio:g}: gamma={g:.4f}, mean path={r["mean"]:.4f}'
          f' +- {r["err"]:.4f} (1 s.e.)')
    print(f'  relative s.d.: simulated {r["rel_sd"]:.3f}, formula with cutoff'
          f' {r["cut_sd"]:.3f}, without {np.sqrt(g/(6-g)):.3f}')
    print(f'  energy share lost in events T>gamma E/4: {r["big"]:.3f}')
    print(f'  mean energy/E0 left at the CSDA path: {r["left"]:.3f}')
    print(f'  threshold 0.1 E0: mean final energy/E0={r["final"]:.4f},'
          f' path={r["thr_path"]:.4f}')
    print(f'  mean depth/mean path (no cutoff):'
          f' {2*np.sqrt(g)/depth_integral(ratio):.3f}')
print('TRUE MEAN PATH / CSDA PATH for power laws (dimensionless)')
for m, label in ((1/3, '1/3'), (1/2, '1/2'), (2/3, '2/3')):
    print(f'm={label}: gamma=1: {exact_over_csda(m, 1.0):.4f},'
          f' gamma={gamma_of(10):.4f}: {exact_over_csda(m, gamma_of(10)):.4f}')
print('EXAMPLE: Nd ions in Nd metal')
print(f'Z={Z}, mass={mass_u} u, rough density={density} g/cm3')
print(f'energy={energy0/1e3:.0f} keV, power-law coefficient={lam}')
print(f'atomic density={n_atoms:.2f} nm^-3, screening length={a_tf:.5f} nm')
print(f'reduced energy={eps0:.4f}')
print(f'S nuclear, m=1/2: {stopping:.2f} eV nm2')
print(f'N S: {n_atoms*stopping/1e3:.3f} keV/nm')
print(f'mean path, m=1/2: {path_half:.2f} nm = {path_half*10:.1f} angstrom')
print(f's.d. of path, m=1/2: {sd_half:.2f} nm')
print(f'mean depth, m=1/2: {depth_half:.2f} nm')
print('NEGLECTED EFFECTS (TF = analytic fit to Thomas-Fermi scattering)')
print(f'ion speed/Bohr speed at start: {speed_ratio:.3f}')
print(f'electronic/nuclear (m=1/2) stopping at start: {stop_el/stopping:.3f}')
for e in (eps0, eps0/10, eps0/100):
    print(f'TF reduced nuclear stopping at {e/eps_per_ev/1e3:.0f} keV:'
          f' {tf_int(e)/e:.3f}')
for name, (true_path, csda) in cases.items():
    print(f'{name}: mean path={true_path:.1f} nm, CSDA={csda:.1f} nm,'
          f' ratio={true_path/csda:.3f}')
print(f'simulated share recrossing surface, equal masses, constant stopping:'
      f' {results[1.0]["back"]:.3f}')
print('verified')
```

Output:

```
SIMULATION, m=1/2; path in units of the CSDA path with same cutoff
M2/M1=0.1: gamma=0.3306, mean path=1.0016 +- 0.0012 (1 s.e.)
  relative s.d.: simulated 0.245, formula with cutoff 0.246, without 0.241
  energy share lost in events T>gamma E/4: 0.516
  mean energy/E0 left at the CSDA path: 0.099
  threshold 0.1 E0: mean final energy/E0=0.0938, path=0.9077
  mean depth/mean path (no cutoff): 0.968
M2/M1=1: gamma=1.0000, mean path=1.0033 +- 0.0023 (1 s.e.)
  relative s.d.: simulated 0.456, formula with cutoff 0.456, without 0.447
  energy share lost in events T>gamma E/4: 0.515
  mean energy/E0 left at the CSDA path: 0.186
  threshold 0.1 E0: mean final energy/E0=0.0719, path=0.9316
  mean depth/mean path (no cutoff): 0.737
M2/M1=10: gamma=0.3306, mean path=0.9961 +- 0.0012 (1 s.e.)
  relative s.d.: simulated 0.245, formula with cutoff 0.246, without 0.241
  energy share lost in events T>gamma E/4: 0.517
  mean energy/E0 left at the CSDA path: 0.096
  threshold 0.1 E0: mean final energy/E0=0.0938, path=0.9023
  mean depth/mean path (no cutoff): 0.176
TRUE MEAN PATH / CSDA PATH for power laws (dimensionless)
m=1/3: gamma=1: 0.9035, gamma=0.3306: 0.9762
m=1/2: gamma=1: 1.0000, gamma=0.3306: 1.0000
m=2/3: gamma=1: 1.0527, gamma=0.3306: 1.0146
EXAMPLE: Nd ions in Nd metal
Z=60, mass=144.24 u, rough density=7.0 g/cm3
energy=200 keV, power-law coefficient=0.327
atomic density=29.23 nm^-3, screening length=0.00846 nm
reduced energy=0.1632
S nuclear, m=1/2: 90.13 eV nm2
N S: 2.634 keV/nm
mean path, m=1/2: 75.93 nm = 759.3 angstrom
s.d. of path, m=1/2: 33.96 nm
mean depth, m=1/2: 55.99 nm
NEGLECTED EFFECTS (TF = analytic fit to Thomas-Fermi scattering)
ion speed/Bohr speed at start: 0.236
electronic/nuclear (m=1/2) stopping at start: 0.211
TF reduced nuclear stopping at 200 keV: 0.400
TF reduced nuclear stopping at 20 keV: 0.239
TF reduced nuclear stopping at 2 keV: 0.115
m=1/2 + electronic: mean path=66.0 nm, CSDA=66.7 nm, ratio=0.989
TF nuclear only: mean path=74.6 nm, CSDA=79.6 nm, ratio=0.937
TF + electronic: mean path=66.4 nm, CSDA=71.0 nm, ratio=0.935
simulated share recrossing surface, equal masses, constant stopping: 0.003
verified
```
